# Two-Photon Absorption Near Threshold: Two-Band Scaling and Its First Correction: test program

```python
"""Two-photon absorption of a two-band solid.
Result under test, in atomic units:
  beta = (512 pi/3)/c^2 * sqrt(E_P)/(n^2 Eg^3) * F(x),
  F(x) = (2x-1)^(3/2)/(2x)^5, x = omega/Eg, 1/2 < x < 1.
Eg: gap; E_P = 2 P^2 with P the band-edge momentum element;
n: refractive index; omega: photon energy; dI/dz = -beta I^2.
The formula is compared with time propagation, k-space integration and
diagonalization of linear k.p Hamiltonians (two-band and eight-band Kane).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

HARTREE_J = const.physical_constants["Hartree energy"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
TIME_S = const.physical_constants["atomic unit of time"][0]
EV = HARTREE_J / const.e
ANG = BOHR_M * 1e10
LIGHT = 1 / const.fine_structure
# beta * intensity is an inverse length: beta has unit length*time/energy.
BETA_ANG = ANG * TIME_S * 1e15 / EV              # angstrom fs/eV
BETA_CM_GW = BOHR_M * TIME_S / HARTREE_J * 1e11  # m/W to cm/GW

ID2 = np.eye(2)
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1, -1]).astype(complex)


def spectrum(x):
    return (2*x - 1)**1.5 / (2*x)**5


def beta_parabolic(gap, ep, n, x):
    return 512*np.pi/(3*LIGHT**2)*np.sqrt(ep)/(n**2*gap**3)*spectrum(x)


def beta_two_band(gap, ep, n, x):
    """Closed form with the full nonparabolic two-band dispersion."""
    s2 = 1 - 1/(2*x)**2
    return (32*np.pi*np.sqrt(ep/2)*s2**1.5*(1/3 - s2/5)
            / (n**2*LIGHT**2*(x*gap)**3))


def beta_from_sum(omega, n, transition_sum):
    """Golden rule; transition_sum is the k integral of |amplitude|^2 delta."""
    a0_squared_per_intensity = 8*np.pi/(n*LIGHT*omega**2)
    rate = 2*np.pi*a0_squared_per_intensity**2/16*transition_sum
    return 2*omega*rate


def two_band_model(gap, ep):
    p = np.sqrt(ep/2)
    return gap/2*np.kron(SZ, ID2), p*np.kron(SX, SX), p*np.kron(SX, SZ)


def kane_model(gap, ep, split):
    """Orbitals S, X, Y, Z times spin; valence-band top at zero energy."""
    h0 = np.kron(np.diag([gap, 0, 0, 0]), ID2).astype(complex)
    for axis, sigma in enumerate((SX, SY, SZ)):
        ang_mom = np.zeros((4, 4), complex)
        j, k = (axis + 1) % 3, (axis + 2) % 3
        ang_mom[j+1, k+1], ang_mom[k+1, j+1] = -1j, 1j
        h0 += split/3*np.kron(ang_mom, sigma)
    h0 -= split/3*np.kron(np.diag([0, 1, 1, 1]), ID2)
    velocities = []
    for orbital in (1, 3):
        v = np.zeros((4, 4))
        v[0, orbital] = v[orbital, 0] = np.sqrt(ep/2)
        velocities.append(np.kron(v, ID2))
    return h0, velocities[0], velocities[1]


def beta_numeric(model, omega, n):
    """Sum over all bands, with k along z and the polarization rotated."""
    h0, vel_x, vel_z = model
    size = len(h0)
    nodes, weights = np.polynomial.legendre.leggauss(8)
    k_max = 4*omega/np.linalg.norm(vel_z, 2)
    total = 0.0
    for top in range(1, size - 2, 2):
        def mismatch(k):
            levels = np.linalg.eigvalsh(h0 + k*vel_z)
            return levels[-1] - levels[top] - 2*omega
        if mismatch(0.0) >= 0:
            continue
        k = brentq(mismatch, 0.0, k_max, xtol=1e-14, rtol=1e-14)
        e, u = np.linalg.eigh(h0 + k*vel_z)
        # Degenerate valence states are summed together, then shared by pairs.
        group = [v for v in range(size - 2)
                 if abs(e[-1] - e[v] - 2*omega) < 1e-8*omega]
        diagonal = np.real(np.diag(u.conj().T @ vel_z @ u))
        slope = diagonal[-1] - np.mean(diagonal[group])
        average = 0.0
        for cosine, weight in zip(nodes, weights):
            vel = cosine*vel_z + np.sqrt(1 - cosine**2)*vel_x
            vm = u.conj().T @ vel @ u
            for v in group:
                amplitude = vm[-2:, :] @ (vm[:, v]/(e - e[v] - omega))
                average += weight/2*np.sum(abs(amplitude)**2)
        total += 2/len(group)*average*k**2/(2*np.pi**2*slope)
    return beta_from_sum(omega, n, total)


# Two-photon amplitude from direct propagation over one optical period.
omega_t, gap_t, a0_t, cos_t = 1.0, 1.4, 0.005, 0.6
h0, vx, vz = two_band_model(gap_t, 2.0)            # P = 1
k_t = np.sqrt(omega_t**2 - gap_t**2/4)
h_static = h0 + k_t*(np.sqrt(1 - cos_t**2)*vx + cos_t*vz)
period, steps = 2*np.pi/omega_t, 800
_, states = np.linalg.eigh(h_static)


def transition_block(field):
    """Valence-to-conduction amplitudes after one period of the drive."""
    propagator = np.eye(4, dtype=complex)
    for step in range(steps):
        time = (step + 0.5)*period/steps
        e, u = np.linalg.eigh(h_static + field*np.cos(omega_t*time)*vz)
        propagator = (u*np.exp(-1j*e*period/steps)) @ u.conj().T @ propagator
    return states[:, 2:].conj().T @ propagator @ states[:, :2]


sc2 = (k_t/omega_t)**2*cos_t**2
m2_formula = a0_t**4/(16*omega_t**2)*8*sc2*(1 - sc2)
block_plus, block_minus = transition_block(a0_t), transition_block(-a0_t)
# The mean over both field signs removes every odd order in the field.
ratio_plus, ratio_minus, ratio_even = [
    np.sum(abs(block)**2)/period**2/m2_formula
    for block in (block_plus, block_minus, (block_plus + block_minus)/2)]
print(f"Squared amplitude / formula, +A0 and -A0: "
      f"{ratio_plus:.6f}, {ratio_minus:.6f}")
print(f"Squared field-even amplitude / formula: {ratio_even:.6f}")
assert abs(ratio_even - 1) < 2e-3

# Band-edge reduced mass from the curvature of the diagonalized gap.
gap0, ep0 = 1.4/EV, 24/EV
h0, vx, vz = two_band_model(gap0, ep0)
dk = 1e-3*gap0/np.sqrt(ep0/2)
def pair_gap(k):
    levels = np.linalg.eigvalsh(h0 + k*vz)
    return levels[-1] - levels[0]
curvature = (pair_gap(dk) - 2*pair_gap(0) + pair_gap(-dk))/dk**2
assert abs(curvature/(2*ep0/gap0) - 1) < 1e-4

# Parabolic formula from the derivative of a cumulative k-space integral.
mu0 = 1/curvature
angle_average = quad(lambda c: c**2/2, -1, 1)[0]
for x in (0.6, 0.7, 0.9):
    w = x*gap0
    def cumulative(energy):
        k_top = np.sqrt(2*mu0*(energy - gap0))
        return quad(lambda k: k**2/(2*np.pi**2)*ep0*angle_average
                    * k**2/(mu0*w)**2, 0, k_top, epsabs=0, epsrel=1e-11)[0]
    de = 1e-3*gap0
    density = (cumulative(2*w + de) - cumulative(2*w - de))/(2*de)
    assert abs(beta_from_sum(w, 1, density)
               / beta_parabolic(gap0, ep0, 1, x) - 1) < 1e-3

# Full two-band formula and its threshold limit from diagonalization.
for x in (0.55, 0.7, 0.95):
    numeric = beta_numeric(two_band_model(gap0, ep0), x*gap0, 1)
    assert abs(numeric/beta_two_band(gap0, ep0, 1, x) - 1) < 1e-6
x_edge = 0.5005
edge_two = (beta_numeric(two_band_model(gap0, ep0), x_edge*gap0, 1)
            / beta_parabolic(gap0, ep0, 1, x_edge))
assert abs(edge_two - 1) < 5e-3
edge_kane = (beta_numeric(kane_model(gap0, ep0, 0), x_edge*gap0, 1)
             / beta_parabolic(gap0, ep0, 1, x_edge))
kane_factor = 0.9 + 0.225*2**2.5
assert abs(edge_kane/kane_factor - 1) < 1e-2

# Scaling at fixed x, also with a spin-orbit splitting proportional to Eg.
for relative_split in (0.0, 0.5):
    reduced = []
    for gap_ev, ep_ev in ((0.18, 20), (2.7, 28)):
        g, ep = gap_ev/EV, ep_ev/EV
        b = beta_numeric(kane_model(g, ep, relative_split*g), 0.7*g, 1)
        reduced.append(b*g**3/np.sqrt(ep))
    assert abs(reduced[0]/reduced[1] - 1) < 1e-6

# Maximum of the spectral function and prefactor evaluated in SI units.
peak = minimize_scalar(lambda x: -spectrum(x), bounds=(0.51, 0.99),
                       method="bounded", options={"xatol": 1e-10}).x
assert abs(peak - 5/7) < 1e-6
prefactor = 512*np.pi/(3*LIGHT**2)*EV**2.5
coulomb = const.e**2/(4*np.pi*const.epsilon_0)
prefactor_si = (512*np.pi/3*coulomb**2/(np.sqrt(const.m_e)*const.c**2)
                / const.e**2.5*1e11)
print(f"Prefactor K: {prefactor*BETA_ANG:.5g} angstrom fs eV^(3/2)")
print(f"Prefactor K, converted and from SI: {prefactor*BETA_CM_GW:.1f}, "
      f"{prefactor_si:.1f} cm/GW eV^(5/2)")
assert abs(prefactor*BETA_CM_GW/prefactor_si - 1) < 1e-6

print(f"Two-band / parabolic beta at x={x_edge}: {edge_two:.5f}")
print(f"Kane / parabolic beta at x={x_edge}: {edge_kane:.5f}")
print(f"Kane threshold factor, formula: {kane_factor:.5f}")
print(f"Peak x: {peak:.6f}; F at peak: {spectrum(peak):.6f}")
print("Shape: x, F, two-band/parabolic, Kane(no spin-orbit)/parabolic")
for x in (0.55, 0.60, 5/7, 0.80, 0.95):
    base = beta_parabolic(gap0, ep0, 1, x)
    kane = beta_numeric(kane_model(gap0, ep0, 0), x*gap0, 1)
    print(f"  {x:.4f}  {spectrum(x):.5f}  "
          f"{beta_two_band(gap0, ep0, 1, x)/base:.4f}  {kane/base:.4f}")

# Rough material inputs: gap (eV), refractive index, spin-orbit splitting (eV).
materials = {"InSb": (0.18, 4.0, 0.8), "GaAs": (1.4, 3.4, 0.3),
             "ZnSe": (2.7, 2.5, 0.4)}
ep_ev, x = 24.0, 5/7
simple, full, eight = {}, {}, {}
print(f"Common E_P: {ep_ev:.1f} eV; comparison at x={x:.4f}")
for name, (gap_ev, n, split_ev) in materials.items():
    g, ep = gap_ev/EV, ep_ev/EV
    mass = g/(2*ep)
    wave_number = np.sqrt(2*mass*(2*x - 1)*g)/ANG
    simple[name] = beta_parabolic(g, ep, n, x)
    full[name] = beta_two_band(g, ep, n, x)
    eight[name] = beta_numeric(kane_model(g, ep, split_ev/EV), x*g, n)
    print(f"{name}: Eg={gap_ev:.2f} eV, n={n:.1f}, "
          f"spin-orbit={split_ev:.1f} eV")
    print(f"  window {gap_ev/2:.3f} to {gap_ev:.3f} eV; "
          f"photon {x*gap_ev:.4f} eV; excess {(2*x-1)*gap_ev:.4f} eV")
    print(f"  reduced mass {mass:.5f} m_e; k {wave_number:.5f} 1/angstrom; "
          f"Eg/E_P {gap_ev/ep_ev:.4f}")
    print(f"  beta parabolic {simple[name]*BETA_ANG:.4g} angstrom fs/eV"
          f" = {simple[name]*BETA_CM_GW:.4g} cm/GW")
    print(f"  beta full two-band {full[name]*BETA_CM_GW:.4g} cm/GW; "
          f"Kane {eight[name]*BETA_CM_GW:.4g} cm/GW")
    print(f"  Kane / parabolic {eight[name]/simple[name]:.4f}")

print("Ratios: gap factor, index factor, parabolic total, Kane total")
for first, second in (("InSb", "GaAs"), ("GaAs", "ZnSe"), ("InSb", "ZnSe")):
    g1, n1, _ = materials[first]
    g2, n2, _ = materials[second]
    ratio = simple[first]/simple[second]
    kane_ratio = eight[first]/eight[second]
    assert 1/3 < kane_ratio/ratio < 3
    print(f"  {first}/{second}: {(g2/g1)**3:.2f}, {(n2/n1)**2:.4f}, "
          f"{ratio:.2f}, {kane_ratio:.2f}")
print(f"log10 InSb/ZnSe, parabolic: "
      f"{np.log10(simple['InSb']/simple['ZnSe']):.3f}")
print("checks complete")
```

Printed output:

```
Squared amplitude / formula, +A0 and -A0: 0.983076, 1.016946
Squared field-even amplitude / formula: 0.999939
Prefactor K: 0.051877 angstrom fs eV^(3/2)
Prefactor K, converted and from SI: 3237.9, 3237.9 cm/GW eV^(5/2)
Two-band / parabolic beta at x=0.5005: 0.99855
Kane / parabolic beta at x=0.5005: 2.16713
Kane threshold factor, formula: 2.17279
Peak x: 0.714286; F at peak: 0.047155
Shape: x, F, two-band/parabolic, Kane(no spin-orbit)/parabolic
  0.5500  0.01964  0.8763  1.7548
  0.6000  0.03595  0.7851  1.5156
  0.7143  0.04715  0.6500  1.2481
  0.8000  0.04432  0.5877  1.1653
  0.9500  0.03448  0.5203  1.1309
Common E_P: 24.0 eV; comparison at x=0.7143
InSb: Eg=0.18 eV, n=4.0, spin-orbit=0.8 eV
  window 0.090 to 0.180 eV; photon 0.1286 eV; excess 0.0771 eV
  reduced mass 0.00375 m_e; k 0.00871 1/angstrom; Eg/E_P 0.0075
  beta parabolic 0.1284 angstrom fs/eV = 8016 cm/GW
  beta full two-band 5211 cm/GW; Kane 6973 cm/GW
  Kane / parabolic 0.8699
GaAs: Eg=1.40 eV, n=3.4, spin-orbit=0.3 eV
  window 0.700 to 1.400 eV; photon 1.0000 eV; excess 0.6000 eV
  reduced mass 0.02917 m_e; k 0.06777 1/angstrom; Eg/E_P 0.0583
  beta parabolic 0.0003778 angstrom fs/eV = 23.58 cm/GW
  beta full two-band 15.33 cm/GW; Kane 24.49 cm/GW
  Kane / parabolic 1.0386
ZnSe: Eg=2.70 eV, n=2.5, spin-orbit=0.4 eV
  window 1.350 to 2.700 eV; photon 1.9286 eV; excess 1.1571 eV
  reduced mass 0.05625 m_e; k 0.13071 1/angstrom; Eg/E_P 0.1125
  beta parabolic 9.742e-05 angstrom fs/eV = 6.08 cm/GW
  beta full two-band 3.952 cm/GW; Kane 6.743 cm/GW
  Kane / parabolic 1.1089
Ratios: gap factor, index factor, parabolic total, Kane total
  InSb/GaAs: 470.51, 0.7225, 339.94, 284.72
  GaAs/ZnSe: 7.17, 0.5407, 3.88, 3.63
  InSb/ZnSe: 3375.00, 0.3906, 1318.36, 1034.12
log10 InSb/ZnSe, parabolic: 3.120
checks complete
```
